Lumped capacitance at small Biot number: how large is the error?

The lumped capacitance model gives a cooling or heating body a single temperature. This page derives the leading error of that model for a slab, a long cylinder and a sphere, and applies the result to a model silicon wafer after a step in lamp power.

1. Premises and conventions

The solid is homogeneous and isotropic, with constant thermal conductivity k and constant heat capacity per volume ρc. It has no internal heat source. Its temperature T depends on time t and on one coordinate r:

• slab: r is the distance from the midplane, and L is the half-thickness (n = 1)
• long cylinder: r is the distance from the axis, and L is the radius (n = 2)
• sphere: r is the distance from the centre, and L is the radius (n = 3)

The integer n lets one calculation cover all three shapes. "Centre" means r = 0 in each of them.

The surface loses heat at the rate h(T − T∞) per area, with constant h > 0 and constant T∞. Both faces of the slab obey this law. At t = 0 the body has the uniform temperature Ti ≠ T∞.

Dimensionless quantities:

x = r/L
D = k/(ρc)
Fo = Dt/L² (Fourier number)
Bi = hL/k (Biot number, formed with the half-thickness or radius L)
θ = (T − T∞)/(Ti − T∞)

The volume average of a function f(x) is

⟨f⟩ = n ∫₀¹ f(x) x^(n−1) dx, so that ⟨1⟩ = 1.

O(Bi²) denotes a term bounded by a constant times Bi² as Bi → 0.

2. The lumped model

The ratio of volume to exchanging surface is L/n for all three shapes. For the slab this follows from one half with one face. For a cylinder of length ℓ it is πL²ℓ/(2πLℓ) = L/2, and for the sphere it is (4πL³/3)/(4πL²) = L/3.

If the whole body has one temperature, the heat balance per surface area reads

ρc (L/n) dT/dt = −h(T − T∞).

With t = L²Fo/D this becomes dθ/dFo = −n Bi θ, and therefore

θ_lump = exp(−n Bi Fo).   (1)

The corresponding time constant is t₀ = ρcL/(nh).

3. The conduction problem

Fourier's law and energy conservation give, inside the body,

∂θ/∂Fo = x^(1−n) ∂/∂x [x^(n−1) ∂θ/∂x].

Symmetry requires ∂θ/∂x = 0 at x = 0. At the surface, the conducted flux equals the exchanged flux, so −∂θ/∂x = Bi θ at x = 1. The initial condition is θ = 1.

Insert the product φ(x) exp(−λFo). The mode φ and its eigenvalue λ must satisfy

x^(1−n) [x^(n−1) φ′]′ = −λφ, φ′(0) = 0, −φ′(1) = Bi φ(1).   (2)

We normalise by φ(0) = 1. Sturm–Liouville theory, applied to solutions regular at x = 0, gives a sequence of simple eigenvalues λ₁ < λ₂ < … and a complete set of modes that are orthogonal under ⟨ ⟩.

4. Where the first eigenvalue lies

Multiply (2) by −nφx^(n−1) and integrate from 0 to 1. Integration by parts and the surface condition give

λ⟨φ²⟩ = ⟨φ′²⟩ + n Bi φ(1)².

The right side is positive: if φ′ vanished everywhere, φ would equal 1 and the second term would remain. Hence all eigenvalues are positive.

By the Rayleigh principle, λ₁ is the minimum of

[⟨u′²⟩ + n Bi u(1)²]/⟨u²⟩

over smooth nonzero trial functions u. The trial function u = 1 gives the value n Bi. A constant does not satisfy the surface condition in (2), so it is not the minimiser, and

0 < λ₁ < n Bi.   (3)

Two consequences follow. The first mode decays more slowly than the lumped model predicts, for every Bi > 0. Also, λ₁ → 0 as Bi → 0, so a power series in λ is suitable for finding it.

5. Expansion of the first eigenvalue

Try φ = 1 + a₁x² + a₂x⁴ + …. The operator in (2) turns x² into 2n and x⁴ into 4(n + 2)x². Matching the powers x⁰ and x² gives

2n a₁ = −λ
4(n + 2) a₂ = −λa₁

and hence

φ(x) = 1 − λx²/(2n) + λ²x⁴/[8n(n + 2)] + O(λ³).   (4)

At the surface,

−φ′(1) = λ/n − λ²/[2n(n + 2)] + O(λ³)
φ(1) = 1 − λ/(2n) + O(λ²).

For small λ, φ(1) is nonzero and we may divide:

Bi = −φ′(1)/φ(1)
= {λ/n − λ²/[2n(n + 2)]} {1 + λ/(2n)} + O(λ³)
= λ/n + λ² {1/(2n²) − 1/[2n(n + 2)]} + O(λ³).

The bracket in the last line equals [(n + 2) − n]/[2n²(n + 2)] = 1/[n²(n + 2)]. Thus

Bi = λ/n + (λ/n)²/(n + 2) + O(λ³).   (5)

The right side is analytic at λ = 0 and has the nonzero slope 1/n there. By the inverse function theorem it has one root near zero for each small Bi. By (3), that root is λ₁.

To invert (5), note that λ₁/n = Bi + O(Bi²). In the quadratic term we may therefore replace (λ₁/n)² by Bi², with a change of order Bi³. The result is

λ₁ = n Bi [1 − Bi/(n + 2) + O(Bi²)].   (6)

6. The three shapes written out

With ζ = √λ, the regular solutions of (2) are elementary or Bessel functions. Their surface conditions and expansions provide a second route to (6).

Slab, n = 1
φ = cos(ζx)
ζ tan ζ = Bi
ζ² + ζ⁴/3 + … = Bi
λ₁ ≈ Bi(1 − Bi/3)

Cylinder, n = 2
φ = J₀(ζx)
ζ J₁(ζ)/J₀(ζ) = Bi
ζ²/2 + ζ⁴/16 + … = Bi
λ₁ ≈ 2Bi(1 − Bi/4)

Sphere, n = 3
φ = sin(ζx)/(ζx)
1 − ζ cot ζ = Bi
ζ²/3 + ζ⁴/45 + … = Bi
λ₁ ≈ 3Bi(1 − Bi/5)

The sign ≈ here means that terms of relative order Bi² have been dropped.

7. Temperature difference inside the body

Since λ₂ > λ₁, the first mode dominates as Fo → ∞. Its coefficient in the expansion of the initial value is ⟨φ₁⟩/⟨φ₁²⟩, which is nonzero for small Bi because (4) makes φ₁ close to 1. The late-time difference between centre and surface, relative to the centre's deviation from T∞, is therefore

[θ(0) − θ(1)]/θ(0) → 1 − φ₁(1) = λ₁/(2n) + O(λ₁²) = Bi/2 + O(Bi²).   (7)

The factor n cancels, so the leading term is the same for all three shapes.

The correction to the decay rate has a different denominator because the stored heat depends on the average temperature, whereas the loss depends on the surface temperature. To see this, multiply (2) by nx^(n−1) and integrate:

λ₁⟨φ₁⟩ = −nφ₁′(1) = n Bi φ₁(1).

The average of x² is ⟨x²⟩ = n/(n + 2). From (4),

φ₁(1)/⟨φ₁⟩ = 1 − [λ₁/(2n)] [1 − n/(n + 2)] + O(λ₁²)
= 1 − Bi/(n + 2) + O(Bi²).

Thus the surface deviation is smaller than the average deviation by the fraction Bi/(n + 2), to first order. The heat loss and the decay rate are reduced by that same fraction, in agreement with (6).

8. Error of the average temperature over the whole transient

The lumped temperature is best compared with the average ⟨θ⟩, since ρc⟨θ⟩ measures the stored heat per volume relative to T∞, in units of Ti − T∞. Expanding the initial value 1 in the modes and averaging gives

⟨θ⟩ = Σ w_m exp(−λ_m Fo), w_m = ⟨φ_m⟩²/⟨φ_m²⟩, m = 1, 2, ….   (8)

All weights are nonnegative. Parseval's relation for the function 1 gives Σ w_m = ⟨1⟩ = 1.

The total weight of the higher modes is

1 − w₁ = [⟨φ₁²⟩ − ⟨φ₁⟩²]/⟨φ₁²⟩.

The numerator is the variance of φ₁. By (4), its leading term is [λ₁/(2n)]² times the variance of x². Since ⟨x⁴⟩ = n/(n + 4),

⟨x⁴⟩ − ⟨x²⟩² = n/(n + 4) − n²/(n + 2)² = 4n/[(n + 4)(n + 2)²].

With λ₁ = n Bi to leading order, and ⟨φ₁²⟩ = 1 to leading order,

1 − w₁ = n Bi²/[(n + 4)(n + 2)²] + O(Bi³).

The higher modes therefore carry a weight of second order in Bi. From (8),

⟨θ⟩ − exp(−λ₁Fo) = Σ w_m [exp(−λ_m Fo) − exp(−λ₁Fo)], summed over m ≥ 2.

Each square bracket lies between −1 and 0, so the whole difference lies between −(1 − w₁) and 0. Hence

⟨θ⟩ = exp(−λ₁Fo) + O(Bi²), uniformly in time.

Now write s = n Bi Fo = t/t₀ and λ₁ = n Bi(1 − δ). By (3) and (6), δ > 0 and δ = Bi/(n + 2) + O(Bi²). Then

exp(−λ₁Fo) − θ_lump = e^(−s) [e^(δs) − 1].

For y ≥ 0, Taylor's theorem gives 0 ≤ e^y − 1 − y ≤ y²e^y/2. With y = δs, replacing the bracket by δs changes the result by at most δ²s²e^(−(1−δ)s)/2. For δ ≤ 1/2 this is at most δ²s²e^(−s/2)/2, which is bounded by a constant times δ² for all s ≥ 0. Therefore

⟨θ⟩ − θ_lump = [Bi/(n + 2)] s e^(−s) + O(Bi²), uniformly in time.   (9)

The function s e^(−s) has derivative (1 − s)e^(−s), so its maximum is 1/e at s = 1. To first order, the largest error of the lumped model is

max(⟨θ⟩ − θ_lump) = Bi/[(n + 2)e],   (10)

reached at t = t₀. The positive sign means that the lumped model relaxes too quickly.

9. Correction of the time constant

The time constant of the first mode is t₁ = L²/(Dλ₁). Inserting (6) gives

t₁ = t₀ [1 + Bi/(n + 2) + O(Bi²)].

Since t₀ = L²/(n Bi D), the first correction is

t₁ − t₀ = L²/[n(n + 2)D] + O(Bi) L²/D.   (11)

The leading correction does not contain h. It is a conduction time, added to the lumped time constant.

10. Illustration: a model silicon wafer in rapid thermal processing

A wafer of thickness 0.775 mm is heated equally on both faces by lamps. It starts in a steady state at a uniform temperature. At t = 0 the absorbed flux changes by a small, equal amount on both faces, and the new steady temperature is T∞ = 1300 K. We neglect the edge, so n = 1 and L = 0.3875 mm.

The following parameters are assumed for the model and held constant: thermal conductivity k = 30 W/(m K), heat capacity per volume ρc = 2.0 J/(cm³ K), and total emissivity ε = 0.7. The model wafer is opaque, and it absorbs and emits at its faces.

After the step, each face absorbs the constant flux q. The new steady state requires q = εσT∞⁴, where σ is the Stefan–Boltzmann constant. The net loss per area of a face at temperature T is

εσT⁴ − q = εσ(T⁴ − T∞⁴) = 4εσT∞³(T − T∞) + O((T − T∞)²).

In the limit of a small step, this is the linear exchange law of section 1, with

h = 4εσT∞³ = 349 W/(m² K).

The Biot number is

Bi = hL/k = 0.00451.

The lumped time constant is

t₀ = ρcL/h = 2.22 s.

For the slab, (11) adds the leading correction

L²/(3D) = ρcL²/(3k) = 3.34 ms,

which is the fraction Bi/3 = 0.15 percent of t₀.

The higher modes decay much sooner. The condition ζ tan ζ = Bi has no root with π/2 < ζ ≤ π, since tan ζ is not positive there. Its second positive root thus exceeds π, and every higher mode has a time constant below

L²/(π²D) = 1.01 ms.

Once those modes have decayed, the midplane and the faces differ by Bi/2 = 0.23 percent of the midplane's remaining deviation from T∞.

By (10), the largest error of the lumped average temperature is Bi/(3e) = 0.055 percent of the initial deviation Ti − T∞, reached at t = t₀. For this model wafer, in the limit of a small lamp step, the lumped description therefore misses the average temperature by less than one thousandth of the step.